# Spin-spin and spin-orbit zero-field splitting in O₂ and NH

## Zero-field splitting of $\pi^2$ triplets: why O₂ is mostly spin-orbit and NH mostly spin-spin

O₂ and NH both have a $^3\Sigma^-$ ground state with one electron in each of two degenerate $\pi$ orbitals. With no field applied, the spin sublevels split according to

$$H=D\left(S_z^2-\tfrac23\right),\qquad D=E(\Omega=\pm1)-E(\Omega=0),$$

where $z$ is the molecular axis, spins are dimensionless, and $\Omega$ is the projection of orbital plus spin angular momentum on $z$. Spectroscopic work writes the same operator as $\tfrac23\lambda(3S_z^2-S^2)$, so $D=2\lambda$. For O₂ we take $D/hc\approx4.0\ \mathrm{cm^{-1}}$ as the value to be explained, and for NH roughly $1.8\ \mathrm{cm^{-1}}$. Two mechanisms contribute: the magnetic dipole coupling of the two spins in first order, $D_{SS}$, and spin-orbit coupling in second order, $D_{SO}$. The spin-orbit constant $\zeta$ and the gap $\Delta$ to the $b\,^1\Sigma^+$ state fix only $D_{SO}$. The spin-spin part needs either subtraction from $D$ or further information on the orbitals.

We use Breit–Pauli operators with $g=2$, fixed nuclei and a single $\pi^2$ configuration with real orbitals $x\equiv\pi_x$, $y\equiv\pi_y$ common to all its states. Both mechanisms carry the constant

$$K=\frac{\mu_0}{4\pi}(2\mu_B)^2=\frac{e^2\hbar^2}{4\pi\varepsilon_0m^2c^2}=3.44029\times10^{-53}\ \mathrm{J\,m^3},$$

where $\mu_B=e\hbar/2m$ and $\mu_0=1/\varepsilon_0c^2$ were used. Energies quoted in cm⁻¹ mean $E/hc$, and $K/(hc\,a_0^3)=11.6873\ \mathrm{cm^{-1}}$.

### The states of $\pi^2$

With Coulomb and exchange energies $J$ and $K_{xy}$ (unrelated to $K$), the triplet spatial function $A=(xy-yx)/\sqrt2$ has repulsion energy $J_{xy}-K_{xy}$. The singlets are $(xy+yx)/\sqrt2$ at $J_{xy}+K_{xy}$ and $(xx\mp yy)/\sqrt2$ at $J_{xx}\mp K_{xy}$. A rotation about $z$ leaves $B=(xx+yy)/\sqrt2$ unchanged, so it is $^1\Sigma^+$, and mixes the other two, which therefore form the degenerate $^1\Delta$ pair: $J_{xx}-K_{xy}=J_{xy}+K_{xy}$. The frozen-orbital gap is $\Delta=(J_{xx}+K_{xy})-(J_{xy}-K_{xy})=4K_{xy}$. It neglects relaxation and correlation and is too large, so $\Delta$ is treated below as an input.

### Spin-spin part

With $\mathbf r=\mathbf r_1-\mathbf r_2$, two moments $-2\mu_B\mathbf s_i$ interact through

$$H_{SS}=K\sum_{ab}T_{ab}\,s_{1a}s_{2b},\qquad T_{ab}=\frac{r^2\delta_{ab}-3r_ar_b}{r^5},$$

plus a contact term proportional to $\delta(\mathbf r)\,\mathbf s_1\cdot\mathbf s_2$, which is the same for all three sublevels and cannot enter $D$. For spin $\tfrac12$, $s_as_b+s_bs_a=\tfrac12\delta_{ab}$, so $\mathbf S=\mathbf s_1+\mathbf s_2$ obeys $S_aS_b+S_bS_a=\delta_{ab}+2(s_{1a}s_{2b}+s_{1b}s_{2a})$. Since $T$ is symmetric and traceless, contracting this identity with it gives $\sum T_{ab}s_{1a}s_{2b}=\tfrac12\sum T_{ab}S_aS_b$. Axial symmetry makes $\langle T\rangle$ diagonal with $\langle T_{xx}\rangle=\langle T_{yy}\rangle=-\tfrac12\langle T_{zz}\rangle$, and $S_x^2+S_y^2=2-S_z^2$, so

$$H_{SS}=\frac K2\langle T_{zz}\rangle\left(\tfrac32S_z^2-1\right),\qquad D_{SS}=\tfrac34K\langle T_{zz}\rangle .$$

Closed shells drop out. For a doubly occupied orbital summed over its spin $\sigma$, the direct term contains $\sum_\sigma\langle\sigma|s_a|\sigma\rangle=0$, and the exchange term contains $s_as_b=\tfrac14\delta_{ab}+\tfrac i2\epsilon_{abc}s_c$, which vanishes against a symmetric traceless tensor.

Squaring $A$ and using that $T$ is even in $\mathbf r$ gives, with $\rho_{ab}=\pi_a\pi_b$,

$$\langle T_{zz}\rangle=\iint\left[\rho_{xx}(1)\rho_{yy}(2)-\rho_{xy}(1)\rho_{xy}(2)\right]T_{zz}.$$

The identity $T_{ab}=-\partial_a\partial_b r^{-1}-\tfrac{4\pi}3\delta_{ab}\delta(\mathbf r)$ and the transform $r^{-1}\to4\pi/k^2$ turn this into

$$\langle T_{zz}\rangle=\int\frac{d^3k}{(2\pi)^3}\,4\pi\left(\hat k_z^2-\tfrac13\right)\left[\rho_{xx}\rho_{yy}^*-|\rho_{xy}|^2\right].$$

**Both spins on one atom.** For p orbitals with radial function $P(r)$, $\int P^2dr=1$, the density is $\rho_{ab}=\frac{P^2}{4\pi r^2}[\delta_{ab}+3(n_an_b-\tfrac13\delta_{ab})]$, with $\mathbf n$ the unit vector from the nucleus. The two pieces have $l=0$ and $l=2$, and the angular average of $e^{-i\mathbf k\cdot\mathbf r}Y_l(\mathbf n)$ is $(-i)^lj_l(kr)Y_l(\hat{\mathbf k})$. With $F_l=\int P^2j_l(kr)\,dr$ and $G=F_0+F_2$ this gives $\rho_{ab}(\mathbf k)=G\delta_{ab}-3F_2\hat k_a\hat k_b$. In the bracket the $\hat k_x^2\hat k_y^2$ terms cancel, leaving $G^2-3F_2G(1-\hat k_z^2)$. Constants average to zero against $\hat k_z^2-\tfrac13$, while $\langle\hat k_z^2(\hat k_z^2-\tfrac13)\rangle=\tfrac15-\tfrac19=\tfrac4{45}$. With $4\pi\cdot4\pi/(2\pi)^3=2/\pi$,

$$\langle T_{zz}\rangle=\frac4{15}\,\frac2\pi\int_0^\infty k^2F_2(F_0+F_2)\,dk .$$

The kernel is $j_2(kr_1)j_0(kr_2)+j_2(kr_1)j_2(kr_2)$. Insert $j_2(u)=3j_1(u)/u-j_0(u)$ in the first product. Completeness, $\frac2\pi\int k^2j_l(kr_1)j_l(kr_2)\,dk=\delta(r_1-r_2)/r_1^2$ for every $l$, makes the $-j_0j_0$ and $+j_2j_2$ terms cancel. For the remainder, $\int_0^\infty(1-\cos ck)k^{-2}dk=\pi|c|/2$ and $2\sin u\sin v=\cos(u-v)-\cos(u+v)$ give $\frac2\pi\int j_0(kr_1)j_0(kr_2)\,dk=1/\max(r_1,r_2)$. Applying $-\partial/\partial r_1$, with $j_0'=-j_1$, gives $\frac2\pi\int k\,j_1(kr_1)j_0(kr_2)\,dk=\theta(r_1-r_2)/r_1^2$. The kernel integrates to $3\theta(r_1-r_2)/r_1^3$, and

$$\langle T_{zz}\rangle=\tfrac45\,\eta\langle r^{-3}\rangle,\qquad \eta\langle r^{-3}\rangle=\int_0^\infty\!dr_1\frac{P^2(r_1)}{r_1^3}\int_0^{r_1}\!P^2(r_2)\,dr_2,\qquad D_{\rm atom}=\tfrac35K\eta\langle r^{-3}\rangle .$$

The sign is positive because electrons in $p_x$ and $p_y$ are separated mainly perpendicular to $z$, where $r^2-3z^2>0$. The factor $\eta$ is the fraction of the second electron inside the first, weighted by $r_1^{-3}$. For a Slater function $P^2=a^5r^4e^{-ar}/24$ one has $\langle r^{-3}\rangle=a^3/24$. Exchanging the order of integration, with $\int_v^\infty ue^{-u}du=(1+v)e^{-v}$, gives $\eta=\frac1{24}\int_0^\infty v^4(1+v)e^{-2v}dv=\frac1{24}\left(\frac{24}{32}+\frac{120}{64}\right)=\frac7{64}$.

**Two atoms.** Let the p part of a $\pi$ orbital on a heavy atom have squared norm $w$, with $n$ equivalent heavy atoms. In NH $n=1$ and $w\approx1$. In O₂ $n=2$, and $\pi_g=(p_A-p_B)/\sqrt{2(1-S)}$ gives $w=1/[2(1-S)]>\tfrac12$, because the orbital is antibonding. The terms with all four orbital factors on one atom give $D_{1c}=nw^2D_{\rm atom}$. The terms with one density on each atom (AA|BB) are negative once the separation lies mainly along $z$. For two equivalent atoms they tend to $+2w^2D_{\rm atom}$ as $R\to0$, and with the O₂ 2p function held fixed they change sign between $R=1.0$ and $1.25\,a_0$, well inside the bond length. For point densities $T_{zz}=-2/R^3$, $\rho_{xy}$ carries no net charge, and the two direct terms give $2w^2\cdot\tfrac34K\cdot(-2/R^3)=-3w^2K/R^3$. The remaining terms contain overlap densities.

### Spin-orbit part

An electron with potential energy $U=(e^2/4\pi\varepsilon_0)v$ has $h=(\hbar/2m^2c^2)\,\mathbf s\cdot(\nabla U\times\mathbf p)=-i\frac K2\mathbf s\cdot(\nabla v\times\nabla)$. Integrating by parts, with $\nabla\times\nabla q=0$,

$$\langle p|h|q\rangle=i\frac K2\,\mathbf W_{pq}\cdot\mathbf s,\qquad\mathbf W_{pq}=\int v\,\nabla p\times\nabla q\,d^3r .$$

For the nuclei $v=-\sum_AZ_A/r_A$. For one nucleus $h=\frac K2Zr^{-3}\mathbf l\cdot\mathbf s$, with $\mathbf l=-i\,\mathbf r\times\nabla$. For a second electron $v=+1/r_{12}$, which gives $-\frac K2\mathbf s_1\cdot\mathbf l_{12}/r_{12}^3$ with $\hbar\mathbf l_{12}=\mathbf r_{12}\times\mathbf p_1$. The moving electron 1 also produces at electron 2 the Biot–Savart field $\mathbf B=-(\mu_0e\hbar/4\pi m)\,\mathbf l_{12}/r_{12}^3$, with energy $2\mu_B\mathbf s_2\cdot\mathbf B=-K\mathbf s_2\cdot\mathbf l_{12}/r_{12}^3$. The pair operator is therefore $i\frac K2[\mathbf w(1;2)\cdot(\mathbf s_1+2\mathbf s_2)+\mathbf w(2;1)\cdot(\mathbf s_2+2\mathbf s_1)]$. The $z$ component of $\mathbf w(1;2)$ has elements $(pq|rs)=\iint(\nabla p\times\nabla q)_z(1)\,r(2)s(2)/r_{12}$, antisymmetric in $p,q$.

Inside the triplet the first-order effect vanishes, because $A$ is real and the spatial operators are $i$ times real antisymmetric ones. $H_{SO}$ conserves $\Omega$, so $^1\Delta$ ($\Omega=\pm2$) is not coupled, $^1\Sigma^+$ couples only to $M_S=0$, and only $z$ components contribute.

A closed orbital $k$ acts as a one-electron field. Its direct term is $2(pq|kk)\,s$, since the spin sum of $\mathbf s_2$ vanishes and $(kk|pq)=0$. Each of its two exchange terms carries $\sum_\sigma[\langle\tau'|s|\sigma\rangle\langle\sigma|\tau\rangle+2\langle\tau'|\sigma\rangle\langle\sigma|s|\tau\rangle]=3\langle\tau'|s|\tau\rangle$. Hence $f_{pq}=W^z_{pq}+\sum_k[2(pq|kk)-3(pk|kq)-3(kq|pk)]$, antisymmetric in $p,q$.

For $t_0=(\alpha\beta+\beta\alpha)/\sqrt2$ and $s_0=(\alpha\beta-\beta\alpha)/\sqrt2$ one has $s_{1z}t_0=\tfrac12s_0$ and $s_{2z}t_0=-\tfrac12s_0$. The spatial elements are $\langle B|f(1)|A\rangle=\tfrac12(f_{yx}-f_{xy})=-f_{xy}$ and $\langle B|f(2)|A\rangle=+f_{xy}$, which combine to $-i\frac K2f_{xy}$. For the open pair, $\langle B|w(1;2)|A\rangle=\tfrac12[(xx|xy)+(yx|yy)-(xy|xx)-(yy|yx)]=-\tfrac12Q$ with $Q=(xy|xx)+(xy|yy)$, and the spin factor is $\tfrac12-1=-\tfrac12$. The $w(2;1)$ term has both signs reversed and is equal. The sum is

$$\langle{}^1\Sigma^+|H_{SO}|{}^3\Sigma^-_0\rangle=i\zeta,\qquad\zeta=-\frac K2\left(f_{xy}-\tfrac12Q\right).$$

Treating $x$ and $y$ as half-filled shells in the formula for $f$ adds $Q-\tfrac32(xy|yy)-\tfrac32(xy|xx)=-\tfrac12Q$. The spin-orbit mean-field operator $\mathbf F$ built from the spin-summed density is thus exact for this element, $\zeta=-\frac K2F^z_{xy}$. Because $\langle p_x|l_z|p_y\rangle=-i$, a bare nucleus gives $\zeta=\frac K2Z\langle r^{-3}\rangle>0$. We define $Z_{\rm eff}$ by $\zeta=nw\frac K2Z_{\rm eff}\langle r^{-3}\rangle$.

The $2\times2$ problem with diagonal $0,\Delta$ and coupling $i\zeta$ lowers $\Omega=0$ and leaves $\Omega=\pm1$ alone:

$$D_{SO}=\tfrac12\left[\sqrt{\Delta^2+4\zeta^2}-\Delta\right]=\frac{\zeta^2}\Delta\left(1-\frac{\zeta^2}{\Delta^2}+\dots\right).$$

It has the same sign as $D_{\rm atom}$. For $\zeta\gg\Delta$ the splitting approaches $\zeta-\Delta/2$, linear in $\zeta$, and $S$ ceases to be a good label. Eliminating $K\langle r^{-3}\rangle$ links the two mechanisms:

$$D_{1c}=\tfrac65\,\eta w\,\frac\zeta{Z_{\rm eff}},\qquad\frac{D_{SO}}{D_{1c}}=\frac56\,\frac{Z_{\rm eff}}{\eta w}\,\frac\zeta\Delta .$$

**The $\Pi$ states.** The configuration $\sigma^2\pi^2$ has two holes in the set $\pi_+,\sigma,\pi_-$ ($m=1,0,-1$), and a $\sigma\to\pi$ excitation moves one hole to $\sigma$. Holes reverse the sign of $h$, which the squares remove. The coupling is $\frac{\zeta'}2(l_+s_-+l_-s_+)$, with nonzero elements of size $b=\zeta'/\sqrt2$. On $|\pi_+\alpha\,\pi_-\alpha|$ ($\Omega=1$) only $l_+s_-$ on $\pi_-\alpha$ survives. It gives $b|\pi_+\alpha\,\sigma\beta|$, an equal mixture of $^3\Pi$ and $^1\Pi$, and the shift $-\frac{b^2}2(\Delta_3^{-1}+\Delta_1^{-1})$. In $(|\pi_+\alpha\,\pi_-\beta|+|\pi_+\beta\,\pi_-\alpha|)/\sqrt2$ ($\Omega=0$) the first determinant is annihilated, and the second goes to $|\sigma\alpha\,\pi_-\alpha|$ and $|\pi_+\beta\,\sigma\beta|$, both triplets, each with amplitude $b/\sqrt2$. The shift is $-b^2/\Delta_3$. The difference is

$$D_\Pi=\frac{\zeta'^2}4\left(\frac1{\Delta_3}-\frac1{\Delta_1}\right),$$

which vanishes when singlet and triplet are degenerate. A sum over states that keeps $^3\Pi$ and omits $^1\Pi$ loses this cancellation. In O₂ the $\pi_u\to\pi_g$ excitations are ungerade and do not couple. Higher excitations are not included here.

### Numbers

The orbitals are ROHF/6-311G**. The digits below belong to this basis; convergence with the basis is not examined, and $\zeta$ and $\langle r^{-3}\rangle$, which weight the region near the nucleus, depend on the tight p functions. The chosen inputs, roughly typical of the real molecules, are $R=121$ pm and $\Delta,\Delta_3,\Delta_1=13200, 64000, 75000\ \mathrm{cm^{-1}}$ for O₂, and $R=104$ pm and $21200, 30000, 44000\ \mathrm{cm^{-1}}$ for NH. The constant $\zeta'$ is estimated as $\frac K2|F^y_{x\sigma}|$. Energies in the table are in cm⁻¹.

| | O₂ | NH |
|---|---|---|
| $w$ | 0.6552 | 0.9857 |
| $\langle r^{-3}\rangle a_0^3$ | 4.5775 | 2.9454 |
| $\eta$ | 0.0792 | 0.0819 |
| $Z_{\rm eff}$ | 4.944 | 4.087 |
| $\zeta$ | 173.30 | 69.34 |
| $D_{SS}$ | 1.518 | 1.655 |
| $\zeta^2/\Delta$ | 2.275 | 0.227 |
| $D_\Pi$ | 0.013 | 0.008 |
| total | 3.806 | 1.889 |

For O₂, $\zeta=269.85-96.56$, nuclear minus screening, which is $3.4425\times10^{-21}$ J. Then $D_{SO}=(3.4425\times10^{-21})^2/(13200\times1.986446\times10^{-23})=4.52\times10^{-23}$ J, or $173.30^2/13200=2.275\ \mathrm{cm^{-1}}$; the two-level value 2.2748 differs from 2.2752 only in the fourth decimal. This is $2.275/4.0=0.57$ of the observed $D$, and subtraction leaves about $1.7\ \mathrm{cm^{-1}}$ for spin-spin. Directly, $D_{SS}=\tfrac34(3.44029\times10^{-53})(1.1685\times10^{30})=3.015\times10^{-23}$ J, or $1.518\ \mathrm{cm^{-1}}$, made up of $2.185$ (one-centre), $-0.386$ (AA|BB) and $-0.280$ (overlap). The expression in $\zeta$, $1.2\times0.0792\times0.6552\times173.30/4.944=2.18$, is $nw^2D_{\rm atom}$ rewritten, because $Z_{\rm eff}$ is defined from $\zeta$. It equals the p part of the one-centre piece by construction and contains nothing of the two-centre terms. The computed total is about 5% below 4.0 and is 60% spin-orbit.

For NH, $\zeta=119.86-50.52=69.34$ and $D_{SO}=69.34^2/21200=0.227\ \mathrm{cm^{-1}}$. The one-centre term $w^2D_{\rm atom}=1.2\times0.0819\times0.9857\times69.34/4.087=1.64$ is nearly the whole $D_{SS}=1.655$, because hydrogen carries almost no $\pi$ density. Subtraction from the rough 1.8 gives about 1.6. The spin-orbit fraction is 0.124.

### Why the partition differs

$D_{SO}$ is 10.03 times larger in O₂, a factor $2.499^2=6.246$ from $\zeta$ and 1.606 from the gap. The ratio 2.499 is the product of $4.5775/2.9454=1.554$ from the more compact 2p shell, $4.944/4.087=1.210$ from $Z_{\rm eff}$ (which for O₂ also absorbs the two-centre part of $\zeta$, so this is not a ratio of atomic charges), and $2(0.6552)/0.9857=1.329$ from the antibonding normalization. The gap is smaller in O₂ in the frozen-orbital picture as well, 20885 against 30237 cm⁻¹; $K_{xy}$ is not split into one- and two-centre parts here.

$D_{SS}$ does not follow. $D_{\rm atom}$ rises from 1.692 to 2.544 cm⁻¹, but the weight falls from $w^2=0.972$ to $2w^2=0.859$, and the two-centre terms remove a further 0.67 cm⁻¹, so the O₂/NH ratio is 0.917. In mean-field form spin-orbit coupling is a one-electron operator whose one-centre part adds over atoms as $nw$ (any two-centre part is absorbed in $Z_{\rm eff}$). The positive one-centre part of the spin-spin coupling needs both electrons on the same atom and goes as $nw^2$, and the two-centre terms in O₂ have the opposite sign. For screened hydrogenic orbitals of charge $Z$, $D_{\rm atom}\propto Z^3$, $\zeta\propto Z^4$ and $\Delta\propto Z$, so $D_{SO}\propto Z^7$ as long as $Z_{\rm eff}\propto Z$ and $\zeta\ll\Delta$. Real orbitals follow these powers only roughly, but along an isoelectronic series the spin-orbit share grows with nuclear charge.

### Practice

The gap decides the verdict for O₂. With $\Delta=4K_{xy}$, $D_{SO}$ drops to 1.438 cm⁻¹, below $D_{SS}=1.518$. Exceeding half of 4.0 requires $\Delta<173.30^2/2.0\approx15000\ \mathrm{cm^{-1}}$. The frozen-orbital gap is therefore not good enough. A measured gap serves, and a valence CASSCF with 8 electrons in 6 orbitals, optimized for the triplet, gives about 13600 cm⁻¹ in the same basis, below that threshold. The screening in $\zeta$ is equally necessary: the bare-nucleus value would give $269.85^2/13200=5.5\ \mathrm{cm^{-1}}$, more than the whole of $D$.

Two shortcuts for $D_{SS}$ fail visibly. The point-dipole AA|BB term, $-3(0.6552)^2(11.6873)/2.2866^3=-1.259\ \mathrm{cm^{-1}}$, is about three times the computed $-0.386$. The point model is exact for spherical densities that do not overlap, since their spread along $z$ cancels their transverse spread. Neither condition holds here: the 2p densities interpenetrate at $R=2.29\,a_0$, and they extend more across the axis than along it, and $T_{zz}=(\rho^2-2z^2)/(\rho^2+z^2)^{5/2}$ at fixed $z$ is less negative for a transverse separation $\rho>0$. Both effects reduce the magnitude, and the $\rho_{xy}$ term, which the point model drops, adds a further small positive amount. The Slater value $\eta=0.1094$ exceeds the computed 0.08 and inflates $D_{1c}$ to 3.015 (O₂) and 2.195 (NH). The real radial function is not a single exponential, and its steeper inner part raises $\langle r^{-3}\rangle$ in a region that encloses little of the other electron. The value $S=1-1/2w=0.2369$ is defined through $w$ and absorbs the d contribution to the orbital, so it is an effective overlap.

The single-configuration treatment omits spin polarization of the core, correlation and vibrational averaging, and it breaks down at stretched bonds, where other configurations enter. In O₂, $D_{SS}$ is far more sensitive to spin polarization and correlation than $\zeta$ is to valence correlation: in the same basis an unrestricted determinant gives about 2.5 cm⁻¹ for O₂ and a valence CASSCF with 8 electrons in 6 orbitals about 1.0 cm⁻¹, while that CASSCF changes $\zeta$ by about 1%. The CASSCF value comes from the two-particle density; the single-determinant formula applied to its spin density gives about 1.4 cm⁻¹. In NH the contrast is weaker: an unrestricted determinant gives 2.0 cm⁻¹, and a CASSCF with 6 electrons in 5 orbitals raises $D_{SS}$ by 5% and lowers $\zeta$ by 1.6%. Stretching O₂ from 121 to 125 pm changes both ROHF quantities by less than 0.3%. The agreement of the totals with the comparison values to about 5% is therefore not a measure of accuracy, the remainder cannot be assigned to either mechanism at this level, and the partition rests most safely on $\zeta^2/\Delta$ set against the observed $D$.

The numerical check below tests the nuclear and Coulomb spin-orbit integrals against grid quadrature, the mean-field $\zeta$ against explicit spin-orbital matrix elements, $\langle T_{zz}\rangle$ from derivative integrals against the Fourier form, the factor $\tfrac45$ against radial quadrature, the factor $\tfrac34$ by diagonalizing the two-spin operator, and $\tfrac7{64}$ symbolically. Diagonalizing all 15 two-hole states gives spin-orbit totals of 2.2930 and 0.2351 cm⁻¹, against second-order sums of 2.2883 and 0.2347. The differences are mainly of third order in the couplings: the path triplet $\to{}^1\Sigma^+\to{}^3\Pi\to$ triplet lowers $\Omega=0$ by $2\zeta b^2/(\Delta\Delta_3)=\zeta\zeta'^2/(\Delta\Delta_3)$, which is 0.0047 and 0.0003 cm⁻¹. First-order spin-orbit coupling within the $\Pi$ states adds $\frac{\zeta\zeta'^2}4\left(\Delta_3^{-2}+\Delta_1^{-1}\Delta_3^{-1}\right)$, 0.00045 and 0.00010 cm⁻¹, and for O₂ the fourth-order term $-\zeta^4/\Delta^3=-0.0004\ \mathrm{cm^{-1}}$ nearly cancels this. The third-order terms change sign with $h$. The model uses the electron sign; with the reversed hole sign proper to $\sigma^2\pi^2$ the totals fall below the second-order sums, to about 2.283 and 0.234 cm⁻¹. The agreement is better than $10^{-4}$ in relative terms when $\zeta$ and $\zeta'$ are divided by 100.

## Computed results

```
K = 3.44029e-53 J m^3; K/(hc a0^3) = 11.6873 cm^-1
a0 = 5.291772e-11 m; hc x 1 cm^-1 = 1.986446e-23 J
Slater 2p eta = 7/64 = 0.1094
--- O2: input R = 121 pm (2.2866 a0), ROHF/6-311G**
inputs gap, Delta3, Delta1 = 13200, 64000, 75000 cm^-1
frozen-orbital gap 4K_xy = 20885 cm^-1
w = 0.6552; eta = 0.0792; Z_eff = 4.944
<r^-3> = 4.5775 a0^-3 = 3.0890e+31 m^-3
zeta nuclear = 269.85 cm^-1; two-electron = -96.56 cm^-1
zeta = 173.30 cm^-1 = 3.4425e-21 J; zeta' = 151.26 cm^-1
<T_zz> = 0.17315 a0^-3 = 1.1685e+30 m^-3
(3/5)K eta <r^-3> (both spins on one atom) = 2.544 cm^-1
(6/5) eta w zeta/Z_eff = 2.184 cm^-1; eta=7/64: 3.015 cm^-1
D_SS one-centre = 2.185, AA|BB = -0.386, overlap = -0.280 cm^-1
S = 1-1/(2w) = 0.2369; point-dipole AA|BB = -1.259 cm^-1
D_SS = 1.518 cm^-1 = 3.0150e-23 J
D_SO = zeta^2/gap = 2.2752 cm^-1 = 4.5195e-23 J; two-level 2.2748 cm^-1
D_SO with gap 4K_xy = 1.438 cm^-1
D_Pi = 0.0131 cm^-1; 15-state exact SO total = 2.2930 cm^-1
D total = 3.806 cm^-1; SO fraction = 0.601
comparison D = 3.96 cm^-1; D_SO/D = 0.575; D-D_SO = 1.68 cm^-1
--- NH: input R = 104 pm (1.9653 a0), ROHF/6-311G**
inputs gap, Delta3, Delta1 = 21200, 30000, 44000 cm^-1
frozen-orbital gap 4K_xy = 30237 cm^-1
w = 0.9857; eta = 0.0819; Z_eff = 4.087
<r^-3> = 2.9454 a0^-3 = 1.9877e+31 m^-3
zeta nuclear = 119.86 cm^-1; two-electron = -50.52 cm^-1
zeta = 69.34 cm^-1 = 1.3775e-21 J; zeta' = 54.46 cm^-1
<T_zz> = 0.18876 a0^-3 = 1.2738e+30 m^-3
(3/5)K eta <r^-3> (both spins on one atom) = 1.692 cm^-1
(6/5) eta w zeta/Z_eff = 1.644 cm^-1; eta=7/64: 2.195 cm^-1
D_SS one-centre = 1.646, AA|BB = -0.000, overlap = 0.009 cm^-1
D_SS = 1.655 cm^-1 = 3.2867e-23 J
D_SO = zeta^2/gap = 0.2268 cm^-1 = 4.5055e-24 J; two-level 0.2268 cm^-1
D_SO with gap 4K_xy = 0.159 cm^-1
D_Pi = 0.0079 cm^-1; 15-state exact SO total = 0.2351 cm^-1
D total = 1.889 cm^-1; SO fraction = 0.124
comparison D = 1.8 cm^-1; D_SO/D = 0.126; D-D_SO = 1.57 cm^-1
O2/NH: zeta ratio = 2.499; squared = 6.246
NH/O2 gap ratio = 1.606; D_SO ratio = 10.03
O2/NH D_SS ratio = 0.917
```
